# Which valence density unscreens a norm-conserving pseudopotential?: verification in Python

```python
"""Unscreening a norm-conserving pseudopotential: which valence density?

Result under test (hartree atomic units, spherical LDA atom):
  v_ion = v_scr - v_Hxc[n_PS] reproduces the reference eigenvalues, whereas
  v_ion = v_scr - v_Hxc[n_AE] adds dV = v_Hxc[n_PS] - v_Hxc[n_AE], which is
  confined to r < rc.  The first-order eigenvalue shift is <u|dV|u> at frozen
  density and <u|dv|u> with dv = dV + K chi0 dv after self-consistency.
Symbols: u = r times radial orbital; D = 4 pi r^2 n = radial charge density;
  n_PS, n_AE = pseudo and all-electron valence densities; v_scr = screened
  pseudopotential; K = Hartree-xc kernel; chi0 = independent-electron response.
Method: spectral elements with Gauss-Lobatto nodes, one element edge at rc.
"""
import numpy as np
from numpy.polynomial import Legendre, Polynomial
from numpy.polynomial.legendre import leggauss
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf.dft import libxc

HARTREE_EV = physical_constants['Hartree energy in eV'][0]
Z, RC = 13, 2.0
OCC_ALL = {0: [2, 2, 2], 1: [6, 1]}
OCC_VAL = {0: [2], 1: [1]}
NAME = {0: '3s', 1: '3p'}
ORDER = 14
EDGES = np.array([0, .15, .4, .8, 1.3, RC, 3, 4.5, 6.5, 9, 12.5, 18, 30])

# ---- radial mesh, quadrature weights and stiffness matrix ----
leg = Legendre.basis(ORDER)
x = np.concatenate(([-1.0], np.sort(leg.deriv().roots().real), [1.0]))
wx = 2 / (ORDER * (ORDER + 1) * leg(x)**2)
gap = x[:, None] - x[None, :]
np.fill_diagonal(gap, 1.0)
dmat = leg(x)[:, None] / leg(x)[None, :] / gap
np.fill_diagonal(dmat, 0.0)
dmat[0, 0] = -ORDER * (ORDER + 1) / 4
dmat[-1, -1] = ORDER * (ORDER + 1) / 4
size = (len(EDGES) - 1) * ORDER + 1
r_all, w_all, stiff = np.zeros(size), np.zeros(size), np.zeros((size, size))
for k in range(len(EDGES) - 1):
    seg = slice(k * ORDER, (k + 1) * ORDER + 1)
    h = EDGES[k + 1] - EDGES[k]
    r_all[seg] = EDGES[k] + (x + 1) * h / 2
    w_all[seg] += wx * h / 2
    stiff[seg, seg] += dmat.T @ (wx[:, None] * dmat) * 2 / h
r, w = r_all[1:-1], w_all[1:-1]
stiff_inv = np.linalg.inv(stiff[1:-1, 1:-1])
edge_column = stiff[1:-1, -1]
kinetic = 0.5 * stiff[1:-1, 1:-1] / np.sqrt(np.outer(w, w))
k_rc = int(np.argmin(abs(EDGES - RC))) * ORDER     # index of rc in r_all
inside = np.arange(len(r)) < k_rc - 1
outside = np.arange(len(r)) > k_rc - 1


def pad(f):
    """Append zeros at r = 0 and at the outer wall."""
    return np.concatenate(([0.0], f, [0.0]))


def antiderivative(f):
    """Integral from 0 to each node of a function given on r_all."""
    out = np.zeros(size)
    for k in range(len(EDGES) - 1):
        s = slice(k * ORDER, (k + 1) * ORDER + 1)
        prim = Legendre.fit(r_all[s], f[s], ORDER).integ()
        out[s] = out[k * ORDER] + prim(r_all[s]) - prim(r_all[s][0])
    return out


def hartree(D):
    """Hartree potential from the radial Poisson equation."""
    return stiff_inv @ (w * D / r - edge_column * (w @ D)) / r


def xc(D):
    """LDA potential and its density derivative."""
    n = np.ascontiguousarray(D / (4 * np.pi * r**2))
    res = libxc.eval_xc('lda,vwn', n, spin=0, deriv=2)
    return np.ravel(res[1][0]), np.ravel(res[2][0])


def levels(l, v, count=1):
    """Lowest levels and orbitals u for angular momentum l."""
    ham = kinetic + np.diag(v + l * (l + 1) / (2 * r**2))
    e, y = eigh(ham, subset_by_index=[0, count - 1])
    return e, y / np.sqrt(w)[:, None]


def scf(v_ion, occ, decay):
    """Self-consistent atom started from a plain exponential density."""
    charge = sum(sum(f) for f in occ.values())
    D = charge * decay**3 / 2 * r**2 * np.exp(-decay * r)
    for _ in range(600):
        v = hartree(D) + xc(D)[0]
        e, u, new = {}, {}, np.zeros(len(r))
        for l, f in occ.items():
            e[l], u[l] = levels(l, v_ion[l] + v, len(f))
            new += u[l]**2 @ np.array(f, float)
        if w @ abs(new - D) < 3e-9:
            return e, u, new, v
        D = D + 0.35 * (new - D)
    raise AssertionError('self-consistency not reached')


def pseudize(l, eps, u_ae, v_ae):
    """Troullier-Martins orbital and screened potential."""
    s, a = slice(k_rc, k_rc + ORDER + 1), l + 1
    fv = Legendre.fit(r_all[s], pad(v_ae)[s], ORDER)
    fu = Legendre.fit(r_all[s], pad(u_ae)[s], ORDER)
    p1 = fu.deriv()(RC) / fu(RC) - a / RC
    p2 = 2 * (fv(RC) - eps) - 2 * a * p1 / RC - p1**2
    p3 = (2 * fv.deriv()(RC) + 2 * a * p1 / RC**2 - 2 * a * p2 / RC
          - 2 * p1 * p2)
    p4 = (2 * fv.deriv(2)(RC) - 4 * a * p1 / RC**3 + 4 * a * p2 / RC**2
          - 2 * a * p3 / RC - 2 * p2**2 - 2 * p1 * p3)
    target = np.array([np.log(fu(RC) / RC**a), p1, p2, p3, p4])
    free = [0, 6, 8, 10, 12]
    table = np.array([[Polynomial.basis(k).deriv(d)(RC) for k in free]
                      for d in range(5)])
    norm_ae = antiderivative(pad(u_ae**2))[k_rc]
    xg, wg = leggauss(60)
    rg, wg = (xg + 1) * RC / 2, wg * RC / 2

    def exponent(c2):
        c = np.zeros(13)
        c[2], c[4] = c2, -c2**2 / (2 * l + 5)
        known = [Polynomial(c).deriv(d)(RC) for d in range(5)]
        c[free] = np.linalg.solve(table, target - np.array(known))
        return Polynomial(c)

    def excess(c2):
        return wg @ (rg**a * np.exp(exponent(c2)(rg)))**2 - norm_ae

    grid = np.linspace(-3, 3, 242)
    val = np.array([excess(c) for c in grid])
    roots = [brentq(excess, grid[i], grid[i + 1], xtol=1e-14)
             for i in range(len(grid) - 1) if val[i] * val[i + 1] < 0]
    assert roots, 'no norm-conserving solution found'
    p = exponent(min(roots, key=abs))
    u, v, ri = u_ae.copy(), v_ae.copy(), r[inside]
    u[inside] = ri**a * np.exp(p(ri))
    v[inside] = (eps + a * p.deriv()(ri) / ri
                 + (p.deriv(2)(ri) + p.deriv()(ri)**2) / 2)
    return u, v, norm_ae


# ---- solver checks against exact results ----
assert abs(levels(0, -Z / r)[0][0] + Z**2 / 2) < 1e-6
assert abs(levels(1, -Z / r, 2)[0][1] + Z**2 / 18) < 1e-6
exact = 1 / r - np.exp(-2 * r) * (1 + 1 / r)
assert np.max(abs(hartree(4 * r**2 * np.exp(-2 * r)) - exact)) < 1e-7

# ---- all-electron atom and pseudo-orbitals ----
e_all, u_all, _, v_hxc_all = scf({0: -Z / r, 1: -Z / r}, OCC_ALL, 4.7)
v_ae = -Z / r + v_hxc_all
eps, u_ps, v_scr, norm_in = {}, {}, {}, {}
D_ae, D_ps = np.zeros(len(r)), np.zeros(len(r))
for l in OCC_VAL:
    eps[l] = e_all[l][-1]
    u = u_all[l][:, -1]
    u = u * np.sign(u[k_rc - 1])
    u_ps[l], v_scr[l], norm_in[l] = pseudize(l, eps[l], u, v_ae)
    D_ae += OCC_VAL[l][0] * u**2
    D_ps += OCC_VAL[l][0] * u_ps[l]**2
    e_test, u_test = levels(l, v_scr[l])
    assert abs(e_test[0] - eps[l]) < 1e-6
    assert abs(abs(w @ (u_test[:, 0] * u_ps[l])) - 1) < 1e-6

# ---- the potential left over by the wrong subtraction ----
dv_h = hartree(D_ps) - hartree(D_ae)
dv_xc = xc(D_ps)[0] - xc(D_ae)[0]
dV = dv_h + dv_xc
assert np.max(abs(dV[outside])) < 1e-6
dQ = antiderivative(pad(D_ps - D_ae))
assert abs(dQ[k_rc]) < 1e-7
field = np.zeros(size)
field[1:] = dQ[1:] / r_all[1:]**2
phi = antiderivative(field)
gauss_h = np.where(inside, phi[k_rc] - phi[1:-1], 0.0)
assert np.max(abs(gauss_h - dv_h)) < 1e-6

v_right = {l: v_scr[l] - hartree(D_ps) - xc(D_ps)[0] for l in OCC_VAL}
v_wrong = {l: v_scr[l] - hartree(D_ae) - xc(D_ae)[0] for l in OCC_VAL}
far = (r > 9) & (r < 20)
for l in OCC_VAL:
    for v in (v_right[l], v_wrong[l]):
        assert np.max(abs(r[far] * v[far] + 3)) < 1e-5

# ---- converged pseudo-atoms ----
e_right, _, D_right, _ = scf(v_right, OCC_VAL, 1.5)
e_wrong, _, D_wrong, _ = scf(v_wrong, OCC_VAL, 1.5)
err_right = {l: e_right[l][0] - eps[l] for l in OCC_VAL}
shift = {l: e_wrong[l][0] - eps[l] for l in OCC_VAL}
worst = max(abs(s) for s in err_right.values())
assert worst < 1e-6
assert w @ abs(D_right - D_ps) < 1e-5
assert max(abs(s) for s in shift.values()) > 100 * worst

# ---- first order at frozen density ----
part_h, part_xc, part_lin, frozen, frozen_full = {}, {}, {}, {}, {}
fxc = xc(D_ps)[1]
for l in OCC_VAL:
    weight = w * u_ps[l]**2
    part_h[l], part_xc[l] = weight @ dv_h, weight @ dv_xc
    part_lin[l] = weight @ (fxc * (D_ps - D_ae) / (4 * np.pi * r**2))
    frozen[l] = part_h[l] + part_xc[l]
    recip = w @ ((D_ps - D_ae) * hartree(u_ps[l]**2))
    assert abs(recip - weight @ gauss_h) < 1e-6
    t = 0.01
    slope = (levels(l, v_scr[l] + t * dV)[0][0]
             - levels(l, v_scr[l] - t * dV)[0][0]) / (2 * t)
    assert abs(slope - frozen[l]) < 2e-6
    frozen_full[l] = levels(l, v_scr[l] + dV)[0][0] - eps[l]
    assert frozen_full[l] <= frozen[l] + 1e-6

# ---- first order with density response ----
chi0 = np.zeros((len(r), len(r)))
for l, f in OCC_VAL.items():
    e, y = eigh(kinetic + np.diag(v_scr[l] + l * (l + 1) / (2 * r**2)))
    green = (y[:, 1:] / (e[0] - e[1:])) @ y[:, 1:].T
    chi0 += 2 * f[0] * (y[:, 0] / w)[:, None] * green * y[:, 0][None, :]
kernel = stiff_inv * (w / r)[None, :] / r[:, None]
kernel = kernel + np.diag(fxc / (4 * np.pi * r**2))
dv_self = np.linalg.solve(np.eye(len(r)) - kernel @ chi0, dV)
screened = {l: w @ (u_ps[l]**2 * dv_self) for l in OCC_VAL}
t = 0.02
e_up = scf({l: v_right[l] + t * dV for l in OCC_VAL}, OCC_VAL, 1.5)[0]
e_dn = scf({l: v_right[l] - t * dV for l in OCC_VAL}, OCC_VAL, 1.5)[0]
slope_scf = {l: (e_up[l][0] - e_dn[l][0]) / (2 * t) for l in OCC_VAL}
for l in OCC_VAL:
    assert abs(slope_scf[l] - screened[l]) < 1e-5

# ---- numbers for the worked example ----
print(f'Al atom: Z = {Z}, valence electrons = {w @ D_ps:.6f}')
print(f'rc = {RC:.1f} bohr; outer wall = {EDGES[-1]:.0f} bohr')
for l in OCC_VAL:
    print(f'{NAME[l]} reference eigenvalue = {eps[l]:.6f} Ha')
    print(f'{NAME[l]} norm inside rc = {norm_in[l]:.5f}')
print('r (bohr) | dQ (electrons) | dV_H (mHa) | dV_xc (mHa) | dV (mHa)')
for k in range(1, k_rc // ORDER + 1):
    i = k * ORDER
    print(f'{r_all[i]:.2f} | {dQ[i]:+.5f} | {1e3*dv_h[i-1]:+.2f} | '
          f'{1e3*dv_xc[i-1]:+.2f} | {1e3*dV[i-1]:+.2f}')
print(f'largest |dV| outside rc = {np.max(abs(dV[outside])):.1e} Ha')
for l in OCC_VAL:
    print(f'--- {NAME[l]} level ---')
    print(f'n_PS subtracted: eigenvalue = {e_right[l][0]:.6f} Ha')
    print(f'n_PS subtracted: error = {err_right[l]:.1e} Ha')
    print(f'n_AE subtracted: eigenvalue = {e_wrong[l][0]:.6f} Ha')
    print(f'frozen first order, Hartree part = {1e3*part_h[l]:+.3f} mHa')
    print(f'frozen first order, xc part = {1e3*part_xc[l]:+.3f} mHa')
    print(f'xc part if linearized in density = {1e3*part_lin[l]:+.3f} mHa')
    print(f'frozen first order, total = {1e3*frozen[l]:+.3f} mHa')
    print(f'frozen density, diagonalized = {1e3*frozen_full[l]:+.3f} mHa')
    print(f'first order with response = {1e3*screened[l]:+.3f} mHa')
    print(f'same, finite difference = {1e3*slope_scf[l]:+.3f} mHa')
    print(f'converged shift = {1e3*shift[l]:+.3f} mHa')
    print(f'converged shift = {HARTREE_EV*shift[l]:+.4f} eV')
moved = 0.5 * (w @ abs(D_wrong - D_ps))
print(f'charge displaced by the mistake = {moved:.5f} electrons')
print('every check passed')
```

It prints:

```
Al atom: Z = 13, valence electrons = 3.000000
rc = 2.0 bohr; outer wall = 30 bohr
3s reference eigenvalue = -0.286883 Ha
3s norm inside rc = 0.32654
3p reference eigenvalue = -0.102545 Ha
3p norm inside rc = 0.15408
r (bohr) | dQ (electrons) | dV_H (mHa) | dV_xc (mHa) | dV (mHa)
0.15 | -0.00459 | -125.73 | +219.79 | +94.06
0.40 | -0.03396 | -83.60 | +297.84 | +214.24
0.80 | -0.05739 | -15.18 | -242.49 | -257.68
1.30 | -0.00422 | -0.19 | -7.74 | -7.94
2.00 | -0.00000 | -0.00 | +0.00 | -0.00
largest |dV| outside rc = 6.7e-16 Ha
--- 3s level ---
n_PS subtracted: eigenvalue = -0.286883 Ha
n_PS subtracted: error = -1.7e-11 Ha
n_AE subtracted: eigenvalue = -0.288129 Ha
frozen first order, Hartree part = -0.571 mHa
frozen first order, xc part = -3.017 mHa
xc part if linearized in density = -0.366 mHa
frozen first order, total = -3.587 mHa
frozen density, diagonalized = -3.691 mHa
first order with response = -1.220 mHa
same, finite difference = -1.220 mHa
converged shift = -1.246 mHa
converged shift = -0.0339 eV
--- 3p level ---
n_PS subtracted: eigenvalue = -0.102545 Ha
n_PS subtracted: error = -3.9e-11 Ha
n_AE subtracted: eigenvalue = -0.102538 Ha
frozen first order, Hartree part = -0.193 mHa
frozen first order, xc part = -1.474 mHa
xc part if linearized in density = -0.673 mHa
frozen first order, total = -1.666 mHa
frozen density, diagonalized = -1.728 mHa
first order with response = +0.010 mHa
same, finite difference = +0.010 mHa
converged shift = +0.007 mHa
converged shift = +0.0002 eV
charge displaced by the mistake = 0.01549 electrons
every check passed
```
